**Point-group test of spontaneous polarization in beta- and kappa-Ga2O3**

A spontaneous polarization **P** must satisfy R**P** = **P** for every point operation R, which forbids it in beta-Ga2O3 (2/m) and allows one component, along c, in kappa-Ga2O3 (mm2). In the program, W and t are the rotation and translation of a space-group operation, A holds the lattice vectors, and P_s, eps, gap and d describe the film. The program asserts that the operations close into groups and that null-space dimensions agree with character counts for polarization and piezoelectricity. It also compares explicit point-ion sums with the derived rules and computes Berry phases for spinless toy crystals, including one with its inversion symmetry deliberately broken. For the 20 nm film it checks the electrostatic formulas by integrating Gauss's law and the tunnelling exponent by quadrature. The output shows no allowed polar component for beta, one for kappa, and none for the non-centrosymmetric control group 222. For an assumed P_s of 20 µC/cm², it gives a bound density of 1.25 × 10¹⁴ cm⁻² and an unscreened field of 22.6 MV/cm. The film parameters are rough inputs, and the toy crystals are not electronic-structure calculations of Ga2O3.

## Program and output

```python
"""
Result under test: a spontaneous polarization vector P must satisfy R P = P for
every point operation R.  It vanishes for beta-Ga2O3 (C2/m, point group 2/m)
and may exist along c only for kappa-Ga2O3 (Pna2_1, point group mm2).
Symbols: W, t = rotation and translation of a space-group operation in
fractional coordinates; A = matrix whose columns are lattice vectors (angstrom);
reduced polarization = dipole of one cell in units of e times a lattice vector,
defined modulo 1.  The tight-binding crystals are spinless toy models, with
cation cores of charge +1 and one electron per anion.
Film: P_s polarization, eps permittivity, gap band gap, d thickness.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.special import ai_zeros

rng = np.random.default_rng(7)


# ---------- space groups and lattices (rough lattice constants) ----------
def op(signs, shift):
    return np.diag(signs).astype(float), np.array(shift, float)


beta_ops = [op(s, t) for t in ([0, 0, 0], [.5, .5, 0])
            for s in ([1, 1, 1], [-1, 1, -1], [-1, -1, -1], [1, -1, 1])]
kappa_ops = [op([1, 1, 1], [0, 0, 0]), op([-1, -1, 1], [0, 0, .5]),
             op([1, -1, 1], [.5, .5, 0]), op([-1, 1, 1], [.5, .5, .5])]
a_b, b_b, c_b, angle_b = 12.2, 3.04, 5.80, np.radians(103.8)
A_beta = np.array([[a_b, 0, c_b*np.cos(angle_b)], [0, b_b, 0],
                   [0, 0, c_b*np.sin(angle_b)]])
a_k, b_k, c_k = 5.05, 8.70, 9.28
A_kappa = np.diag([a_k, b_k, c_k])


def same_shift(u, v):
    diff = u - v
    return np.allclose(diff, np.round(diff), atol=1e-10)


def check_group(ops):
    for (W1, t1), (W2, t2) in itertools.product(ops, ops):
        W, t = W1 @ W2, W1 @ t2 + t1
        assert any(np.allclose(W, V) and same_shift(t, s) for V, s in ops)


def cartesian_point_group(ops, A):
    found = []
    for W, _ in ops:
        R = A @ W @ np.linalg.inv(A)
        assert np.allclose(R @ R.T, np.eye(3), atol=1e-10)
        if not any(np.allclose(R, Q) for Q in found):
            found.append(R)
    return found


def null_space(M):
    _, s, vh = np.linalg.svd(M)
    return vh[np.sum(s > 1e-9):]


def invariant_vectors(group):
    return null_space(np.vstack([R - np.eye(3) for R in group]))


def invariant_piezo(group):
    swap = np.zeros((27, 27))
    for i, j, k in itertools.product(range(3), repeat=3):
        swap[9*i + 3*j + k, 9*i + 3*k + j] = 1
    rows = [np.kron(R, np.kron(R, R)) - np.eye(27) for R in group]
    return null_space(np.vstack(rows + [swap - np.eye(27)]))


for ops in (beta_ops, kappa_ops):
    check_group(ops)
groups = {"beta 2/m": cartesian_point_group(beta_ops, A_beta),
          "kappa mm2": cartesian_point_group(kappa_ops, A_kappa),
          "control 222": [np.diag(s).astype(float) for s in
                          ([1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1])]}
counts = {}
for name, group in groups.items():
    nv, npz = len(invariant_vectors(group)), len(invariant_piezo(group))
    chi_v = np.mean([np.trace(R) for R in group])
    chi_p = np.mean([np.trace(R)*(np.trace(R)**2 + np.trace(R @ R))/2
                     for R in group])
    assert abs(nv - chi_v) < 1e-9 and abs(npz - chi_p) < 1e-9
    has_inversion = any(np.allclose(R, -np.eye(3)) for R in group)
    counts[name] = (nv, npz, has_inversion)
assert counts["beta 2/m"] == (0, 0, True)
assert counts["kappa mm2"] == (1, 5, False)
assert counts["control 222"][0] == 0 and not counts["control 222"][2]
polar_axis = np.abs(invariant_vectors(groups["kappa mm2"])[0])
assert np.allclose(polar_axis, [0, 0, 1], atol=1e-9)
# In beta the twofold axis alone leaves b; the mirror alone leaves a-c plane.
two_fold, mirror = np.diag([-1., 1, -1]), np.diag([1., -1, 1])
only_axis = len(invariant_vectors([two_fold]))
only_mirror = len(invariant_vectors([mirror]))
assert (only_axis, only_mirror) == (1, 2)


# ---------- point ions with charges +3 and -2 at random free coordinates ----
def orbit(point, ops):
    sites = np.array([(W @ point + t) % 1 for W, t in ops])
    return np.unique(np.round(sites, 12) % 1, axis=0)


def near_integer(x):
    return np.max(np.abs(np.asarray(x) - np.round(x)))


beta_sum, beta_ions = np.zeros(3), 0
for Z in [3]*2 + [-2]*3:
    x, z = rng.random(2)
    sites = orbit(np.array([x, 0, z]), beta_ops)
    beta_sum += Z*sites.sum(axis=0)
    beta_ions += len(sites)
kappa_sum, kappa_formula, kappa_ions = np.zeros(3), 0.0, 0
for Z in [3]*4 + [-2]*6:
    point = rng.random(3)
    sites = orbit(point, kappa_ops)
    kappa_sum += Z*sites.sum(axis=0)
    kappa_formula += 4*Z*point[2]
    kappa_ions += len(sites)
assert beta_ions == 20 and kappa_ions == 40
assert near_integer(beta_sum) < 1e-9
assert near_integer(kappa_sum[:2]) < 1e-9
assert near_integer(kappa_sum[2] - kappa_formula) < 1e-9
assert near_integer(kappa_sum[2]) > 1e-3


# ---------- electrons: Berry-phase polarization of tight-binding crystals ----
onsite, hop_scale, hop_range, cutoff = 3.0, 1.0, 1.5, 6.0   # eV, eV, A, A
cells = np.array(list(itertools.product(range(-3, 4), repeat=3)))


def formal_polarization(cations, anions, A, scale=hop_scale):
    f = np.vstack([cations, anions])
    nc, na = len(cations), len(anions)
    sep = cells[:, None, None, :] + f[None, None, :, :] - f[None, :, None, :]
    dist = np.linalg.norm(sep @ A.T, axis=-1)
    hop = np.where((dist > 1e-6) & (dist < cutoff),
                   scale*np.exp(-dist/hop_range), 0)
    level = np.diag([onsite]*nc + [-onsite]*na)
    n_along, n_perp = 12, 4
    result, smallest_gap = np.zeros(3), np.inf
    for axis in range(3):
        others = [i for i in range(3) if i != axis]
        k = np.zeros((n_perp, n_perp, n_along, 3))
        k[..., others[0]] = (np.arange(n_perp)/n_perp)[:, None, None]
        k[..., others[1]] = (np.arange(n_perp)/n_perp)[None, :, None]
        k[..., axis] = np.arange(n_along)/n_along
        phase = np.exp(2j*np.pi*k.reshape(-1, 3) @ cells.T)
        H = np.tensordot(phase, hop, axes=(1, 0)) + level
        energy, states = np.linalg.eigh(H)
        smallest_gap = min(smallest_gap,
                           energy[:, na].min() - energy[:, na-1].max())
        C = states[:, :, :na].reshape(n_perp**2, n_along, nc+na, na)
        D = np.exp(-2j*np.pi*f[:, axis]/n_along)
        overlap = np.conj(np.swapaxes(C, -1, -2)) @ (
            D[:, None]*np.roll(C, -1, axis=1))
        loop = np.prod(np.linalg.det(overlap), axis=1)
        spread = np.angle(loop/loop[0])
        assert np.max(np.abs(spread)) < 2.5     # one continuous phase branch
        centre = -(np.angle(loop[0]) + spread.mean())/(2*np.pi)
        result[axis] = cations[:, axis].sum() - centre
    assert smallest_gap > 1.0
    return result, smallest_gap


beta_cat = orbit(np.array([0.10, 0, 0.80]), beta_ops)
beta_an = orbit(np.array([0.30, 0, 0.40]), beta_ops)
P_beta, gap_beta = formal_polarization(beta_cat, beta_an, A_beta)
assert near_integer(2*P_beta) < 1e-7
break_shift = 0.02
P_broken, _ = formal_polarization(beta_cat + [break_shift, 0, 0],
                                  beta_an, A_beta)
assert near_integer(2*P_broken[0]) > 0.02

delta = 0.04
path = np.linspace(-1, 1, 9)


def kappa_path(scale):
    values, gaps = [], []
    for lam in path:
        cat = orbit(np.array([0.15, 0.10, 0.25 + lam*delta]), kappa_ops)
        an = orbit(np.array([0.10, 0.35, 0.25]), kappa_ops)
        P, g = formal_polarization(cat, an, A_kappa, scale)
        values.append(P)
        gaps.append(g)
    return np.array(values), min(gaps)


P_path, gap_kappa = kappa_path(hop_scale)
assert near_integer(2*P_path[:, :2]) < 1e-7
assert near_integer(2*P_path[4, 2]) < 1e-7
Pc = np.unwrap(P_path[:, 2], period=1)
toy_reduced = (Pc[-1] - Pc[0])/2
assert np.allclose(Pc - Pc[4], -(Pc - Pc[4])[::-1], atol=1e-7)
assert abs(toy_reduced) > 0.01
P_ionic, _ = kappa_path(0.0)
ionic = np.unwrap(P_ionic[:, 2], period=1)
ionic_reduced = (ionic[-1] - ionic[0])/2
assert abs(ionic_reduced - 4*delta) < 1e-8

# ---------- film example, SI inside the calculation ----------
e, hbar, m0, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
to_uC = 100.0                 # C/m2 to uC/cm2
to_MV = 1e-8                  # V/m to MV/cm
quantum_c = e*c_k*1e-10/(np.linalg.det(A_kappa)*1e-30)
P_s, eps_r, gap_eV, d = 0.20, 10.0, 4.9, 20e-9
mass_e, mass_h, F_break = 0.3, 3.0, 8e8
eps = eps_r*eps0
n_bound = P_s/e
F_open = P_s/eps
d_cross = gap_eV/F_open
F_film = gap_eV/d
n_screen = (P_s - eps*F_film)/e
assert d > d_cross

# Integrate Gauss's law for diffuse faces, with and without screening sheets.
zgrid = np.linspace(-5e-9, d + 5e-9, 60001)
width = 0.1e-9
profile = P_s*(np.tanh(zgrid/width) - np.tanh((zgrid-d)/width))/2
bound = -np.gradient(profile, zgrid)


def sheet(position):
    s = 0.15e-9
    return np.exp(-((zgrid-position)/s)**2/2)/(s*np.sqrt(2*np.pi))


field_open = cumulative_trapezoid(bound/eps, zgrid, initial=0)
assert abs(-field_open[len(zgrid)//2]/F_open - 1) < 1e-4
free = e*n_screen*(sheet(0) - sheet(d))
field_screen = cumulative_trapezoid((bound+free)/eps, zgrid, initial=0)
drop = -np.trapezoid(field_screen, zgrid) if hasattr(np, "trapezoid") \
    else -np.trapz(field_screen, zgrid)
assert abs(drop/gap_eV - 1) < 1e-3


# Interband tunnelling: two-band decay constant integrated through the gap.
def tunnel_exponent(F):
    return np.pi*np.sqrt(mass_e*m0)*(gap_eV*e)**1.5/(2*np.sqrt(2)*hbar*e*F)


def tunnel_quadrature(F):
    def kappa(E):
        return np.sqrt(2*mass_e*m0*e*E*(1-E/gap_eV))/hbar
    return 2*quad(kappa, 0, gap_eV)[0]/F


for F in (F_open, F_film):
    assert abs(tunnel_exponent(F)/tunnel_quadrature(F) - 1) < 1e-6

# One-subband estimates of filling and triangular-well confinement.
F_well = (F_open + F_film)/2
airy = -ai_zeros(1)[0][0]
fermi, confine = [], []
for mass in (mass_e, mass_h):
    fermi.append(np.pi*hbar**2*n_screen/(mass*m0)/e)
    confine.append(airy*((hbar*e*F_well)**2/(2*mass*m0))**(1/3)/e)
extra_drop = sum(fermi) + sum(confine)
density_loss = eps*extra_drop/(d*e)
n_eps15 = (P_s - 15*eps0*F_film)/e
min_comp = 1 - eps*F_break/P_s
piezo_coeff, strain = 1.0, 0.01             # C/m2, dimensionless
pyro_coeff, temperature_rise = 2e-5, 150.0  # C/(m2 K), K
induced_beta = eps0*(eps_r-1)*F_film
kT = sc.k*300/e

# ---------- output ----------
for name, (nv, npz, inv) in counts.items():
    print(f"{name}: inversion {inv}, polar components {nv}, piezo {npz}")
for name in ("beta 2/m", "kappa mm2"):
    print(f"{name} traces:", [int(round(np.trace(R))) for R in groups[name]])
print("kappa allowed direction (a,b,c):", np.round(polar_axis, 6))
print(f"beta axis alone / mirror alone components: {only_axis} / {only_mirror}")
print(f"beta lattice a,b,c: {a_b}, {b_b}, {c_b} angstrom")
print(f"beta angle: {np.degrees(angle_b):.1f} degree")
print(f"kappa lattice a,b,c: {a_k}, {b_k}, {c_k} angstrom")
print(f"ions per cell beta / kappa: {beta_ions} / {kappa_ions}")
print(f"beta point-ion distance from zero class: {near_integer(beta_sum):.1e}")
print(f"toy onsite +/-: {onsite:.1f} eV; hopping prefactor: {hop_scale:.1f} eV")
print(f"toy hopping decay / cutoff: {hop_range:.1f} / {cutoff:.1f} angstrom")
beta_mod = np.round(P_beta - np.round(P_beta), 6) + 0.0
print("toy beta reduced polarization modulo 1:", beta_mod)
print(f"toy beta distance from pinned values: {near_integer(2*P_beta)/2:.1e}")
print(f"broken beta cation shift along a: {break_shift:.2f} cell")
print(f"broken beta a-distance from pinned: {near_integer(2*P_broken[0])/2:.4f}")
print(f"toy kappa a,b distance from pinned: "
      f"{near_integer(2*P_path[:, :2])/2:.1e}")
print(f"toy kappa cation displacement: {delta:.2f} c")
print(f"toy kappa spontaneous reduced P_c: {toy_reduced:.4f}")
print(f"same without hopping: {ionic_reduced:.4f}")
print(f"toy minimum gaps beta / kappa: {gap_beta:.2f} / {gap_kappa:.2f} eV")
print(f"kappa polarization quantum along c: {quantum_c*to_uC:.2f} uC/cm2")
print(f"toy kappa spontaneous P_c: {toy_reduced*quantum_c*to_uC:.2f} uC/cm2")
print(f"film input P_s: {P_s*to_uC:.1f} uC/cm2; permittivity: {eps_r:.1f}")
print(f"film input gap: {gap_eV:.1f} eV; thickness: {d*1e9:.1f} nm")
print(f"input masses electron / hole: {mass_e:.1f} / {mass_h:.1f} m_e")
print(f"bound sheet density: {n_bound/1e4:.3e} cm^-2")
print(f"unscreened field: {F_open*to_MV:.2f} MV/cm")
print(f"thickness where drop equals gap: {d_cross*1e9:.2f} nm")
print(f"screened film field: {F_film*to_MV:.2f} MV/cm")
print(f"ideal screening density: {n_screen/1e4:.3e} cm^-2")
print(f"beta induced P at screened field: {induced_beta*to_uC:.2f} uC/cm2")
print(f"assumed breakdown field: {F_break*to_MV:.1f} MV/cm")
print(f"minimum compensated fraction below breakdown: {min_comp:.3f}")
print(f"tunnel exponent unscreened: {tunnel_exponent(F_open):.2f}")
print(f"tunnel exponent screened: {tunnel_exponent(F_film):.1f}")
print(f"one-subband filling electron / hole: {fermi[0]:.2f} / {fermi[1]:.2f} eV")
print(f"confinement electron / hole: {confine[0]:.2f} / {confine[1]:.2f} eV")
print(f"thermal energy at 300 K: {kT:.4f} eV")
print(f"density reduction for zero-thickness layers (overestimate): {100*density_loss/n_screen:.1f} percent")
print(f"screening density if permittivity is 15: {n_eps15/1e4:.3e} cm^-2")
print(f"assumed piezo coefficient: {piezo_coeff*to_uC:.0f} uC/cm2")
print(f"strain: {100*strain:.1f} percent; "
      f"P change: {piezo_coeff*strain*to_uC:.2f} uC/cm2")
print(f"assumed pyro coefficient size: {pyro_coeff*to_uC:.4f} uC/(cm2 K)")
print(f"temperature rise: {temperature_rise:.0f} K; "
      f"P change size: {pyro_coeff*temperature_rise*to_uC:.2f} uC/cm2")
print("all assertions hold")
```

Printed output:

```
beta 2/m: inversion True, polar components 0, piezo 0
kappa mm2: inversion False, polar components 1, piezo 5
control 222: inversion False, polar components 0, piezo 3
beta 2/m traces: [3, -1, -3, 1]
kappa mm2 traces: [3, -1, 1, 1]
kappa allowed direction (a,b,c): [0. 0. 1.]
beta axis alone / mirror alone components: 1 / 2
beta lattice a,b,c: 12.2, 3.04, 5.8 angstrom
beta angle: 103.8 degree
kappa lattice a,b,c: 5.05, 8.7, 9.28 angstrom
ions per cell beta / kappa: 20 / 40
beta point-ion distance from zero class: 0.0e+00
toy onsite +/-: 3.0 eV; hopping prefactor: 1.0 eV
toy hopping decay / cutoff: 1.5 / 6.0 angstrom
toy beta reduced polarization modulo 1: [0. 0. 0.]
toy beta distance from pinned values: 4.4e-16
broken beta cation shift along a: 0.02 cell
broken beta a-distance from pinned: 0.0801
toy kappa a,b distance from pinned: 4.4e-16
toy kappa cation displacement: 0.04 c
toy kappa spontaneous reduced P_c: 0.1595
same without hopping: 0.1600
toy minimum gaps beta / kappa: 4.97 / 5.51 eV
kappa polarization quantum along c: 36.47 uC/cm2
toy kappa spontaneous P_c: 5.82 uC/cm2
film input P_s: 20.0 uC/cm2; permittivity: 10.0
film input gap: 4.9 eV; thickness: 20.0 nm
input masses electron / hole: 0.3 / 3.0 m_e
bound sheet density: 1.248e+14 cm^-2
unscreened field: 22.59 MV/cm
thickness where drop equals gap: 2.17 nm
screened film field: 2.45 MV/cm
ideal screening density: 1.113e+14 cm^-2
beta induced P at screened field: 1.95 uC/cm2
assumed breakdown field: 8.0 MV/cm
minimum compensated fraction below breakdown: 0.646
tunnel exponent unscreened: 10.58
tunnel exponent screened: 97.6
one-subband filling electron / hole: 0.89 / 0.09 eV
confinement electron / hole: 1.37 / 0.63 eV
thermal energy at 300 K: 0.0259 eV
density reduction for zero-thickness layers (overestimate): 7.4 percent
screening density if permittivity is 15: 1.045e+14 cm^-2
assumed piezo coefficient: 100 uC/cm2
strain: 1.0 percent; P change: 1.00 uC/cm2
assumed pyro coefficient size: 0.0020 uC/(cm2 K)
temperature rise: 150 K; P change size: 0.30 uC/cm2
all assertions hold
```
